# Compact spreading of a buried hydroxyl layer: solution key

## Question

Hydrogen is implanted at one depth into dry silica. At 950 °C it is converted to hydroxyl, one OH group per hydrogen atom, and the conversion is complete at $t=0$. The silica then stays at this temperature. The effective diffusivity of the hydroxyl is proportional to its own concentration, $D_{\text{eff}}=bS$ with constant $b>0$.

(a) Show how this diffusivity follows from mobile water in equilibrium with immobile hydroxyl, and write the transport equation.

(b) Derive the profile that spreads from a thin sheet by a scaling argument.

(c) Derive it again by following moving planes in a layer of finite initial thickness.

(d) State what each route assumes.

(e) Evaluate the result for a model layer.

**Conventions.** $S(x,t)$ is the number of OH groups per volume. The coordinate $x$ is normal to the sheet, with $x=0$ at the sheet. The areal content $M=\int S\,dx$ counts the OH groups on both sides of $x=0$. The flux $J$ is positive towards $+x$. Numbers of groups carry no unit, so $b$ has the unit length$^5$/time. The silica is treated as unbounded in $x$ and uniform along the sheet.

**Result to be shown.** For $t>0$,

$$S(x,t)=(bt)^{-1/3}\left[A-\frac{x^2}{6(bt)^{2/3}}\right]\quad\text{for } |x|<x_f,\qquad S=0\quad\text{for } |x|\ge x_f,$$

$$x_f=\left(\frac{9Mbt}{2}\right)^{1/3},\qquad A=\frac16\left(\frac{9M}{2}\right)^{2/3}.$$

## (a) The transport equation

Let molecular water, of concentration $C$, react with the network:

$$\text{H}_2\text{O}+\text{Si–O–Si}\rightleftharpoons 2\,\text{SiOH}.$$

The concentration of bridging oxygen is taken as constant and is absorbed in the equilibrium constant. Local equilibrium then reads $S^2=KC$, where $K$ has the unit of a concentration.

Hydroxyl is immobile, and water diffuses with constant diffusivity $D_w$. Each water molecule carries two hydrogen atoms, so the flux of hydrogen is

$$J=-2D_w\frac{\partial C}{\partial x}=-\frac{2D_w}{K}\frac{\partial S^2}{\partial x}=-\frac{4D_w}{K}\,S\,\frac{\partial S}{\partial x}.$$

The stored hydrogen is $S+2C=S(1+2S/K)$. With the premise $2S/K\ll1$ the bracket is replaced by 1, and $S$ alone counts the stored hydrogen. Fick's law $J=-D_{\text{eff}}\,\partial S/\partial x$ therefore holds with

$$D_{\text{eff}}=bS,\qquad b=\frac{4D_w}{K}.$$

Conservation of hydrogen, $\partial S/\partial t=-\partial J/\partial x$, gives

$$\frac{\partial S}{\partial t}=b\,\frac{\partial}{\partial x}\left(S\frac{\partial S}{\partial x}\right)=\frac b2\,\frac{\partial^2S^2}{\partial x^2}.\tag{1}$$

This is the porous-medium equation with a quadratic nonlinearity. Its solutions are understood in the weak (integrated) sense: the content of any fixed interval changes by the flux through its ends. A profile may thus have a kink where $S$ reaches zero, provided that $S$ and $J$ are continuous there.

## (b) First derivation: scaling and one integration

**Step 1. The scaling symmetry.** Let $S(x,t)$ be the solution that starts from a sheet of content $M$. For any number $\lambda>0$ define

$$S_\lambda(x,t)=\lambda\,S(\lambda x,\lambda^3t).$$

The time derivative of $S_\lambda$ carries the factor $\lambda\cdot\lambda^3=\lambda^4$. The right side of (1) carries $\lambda^2$ from the two factors of $S$ and $\lambda^2$ from the two space derivatives, again $\lambda^4$. So $S_\lambda$ also solves (1). Its content is

$$\int\lambda S(\lambda x,\lambda^3t)\,dx=\int S(y,\lambda^3t)\,dy=M,$$

and it too starts from a sheet at $x=0$.

The existence and uniqueness theorem for the porous-medium equation states that a finite nonnegative measure as initial value has one nonnegative weak solution. The sheet is such a measure. Hence $S_\lambda=S$ for every $\lambda>0$.

Choose a fixed reference time $t_*$ and set $\lambda=(t_*/t)^{1/3}$. Then

$$S(x,t)=\left(\frac{t_*}{t}\right)^{1/3}S\!\left(\left(\frac{t_*}{t}\right)^{1/3}x,\;t_*\right).$$

With the definition $f(\xi)=(bt_*)^{1/3}\,S\big((bt_*)^{1/3}\xi,\,t_*\big)$ this becomes

$$S(x,t)=(bt)^{-1/3}f(\xi),\qquad \xi=\frac{x}{(bt)^{1/3}}.\tag{2}$$

The profiles at all times are thus stretched copies of one function $f$.

**Step 2. The ordinary differential equation.** From (2), with $\partial\xi/\partial t=-\xi/(3t)$,

$$\frac{\partial S}{\partial t}=-\frac b3(bt)^{-4/3}\big(f+\xi f'\big)=-\frac b3(bt)^{-4/3}(\xi f)'.$$

The right side of (1) has two factors $(bt)^{-1/3}$ from $S$ and two from the derivatives:

$$b\,\frac{\partial}{\partial x}\left(S\frac{\partial S}{\partial x}\right)=b\,(bt)^{-4/3}(ff')'.$$

The common factor cancels, which leaves

$$(ff')'+\tfrac13(\xi f)'=0.\tag{3}$$

**Step 3. The first integral.** Integration gives

$$\left(\frac{f^2}{2}\right)'+\frac{\xi f}{3}=c.$$

Reflection $x\to-x$ leaves both (1) and the sheet unchanged. By uniqueness $f$ is even. Both terms on the left are then odd in $\xi$, whereas the constant $c$ is even, so $c=0$. It follows that $f^2$, and with it $f\ge0$, is continuous.

**Step 4. The shape and the edge.** Where $f>0$, division by $f$ gives $f'=-\xi/3$, so

$$f(\xi)=A-\frac{\xi^2}{6}$$

on each interval of positive $f$. No such interval is unbounded, because the parabola becomes negative at large $|\xi|$. At both ends of the interval $f$ must vanish by continuity. The zeros of the parabola are $\xi=\pm\sqrt{6A}$, so the interval is $(-\sqrt{6A},\sqrt{6A})$ with $A>0$. Every interval of positive $f$ has this form and contains $\xi=0$. Two disjoint ones therefore cannot exist, and $f=0$ everywhere else.

The sharp edge is thus a consequence of (3), continuity and $f\ge0$. At the edge the slope of $f$ is finite and $f$ is zero, so the flux, which is proportional to $ff'$, vanishes there. It joins continuously to the zero flux outside.

**Step 5. The content.** Write $\xi_f=\sqrt{6A}$. Then

$$M=\int_{-\xi_f}^{\xi_f}\frac{\xi_f^2-\xi^2}{6}\,d\xi=\frac16\left(2\xi_f^3-\frac{2\xi_f^3}{3}\right)=\frac{2\xi_f^3}{9}.$$

Hence

$$\xi_f=\left(\frac{9M}{2}\right)^{1/3},\qquad A=\frac{\xi_f^2}{6}=\frac16\left(\frac{9M}{2}\right)^{2/3}.$$

With $x_f=\xi_f(bt)^{1/3}$ and (2) this is the stated result. As $t\to0$ the edge goes to $x=0$ while the content stays $M$, so the solution does start from the sheet.

## (c) Second derivation: planes that move with the hydroxyl

**Step 1. The transport velocity.** Where $S>0$, define a velocity $u$ by $J=Su$. Fick's law with $D_{\text{eff}}=bS$ gives

$$u=\frac JS=-b\,\frac{\partial S}{\partial x}.\tag{4}$$

This is the velocity of the net transport, not that of a single OH group. Consider two planes $x_1(t)<x_2(t)$ that move with $u$. The content between them changes at the rate

$$\frac{d}{dt}\int_{x_1}^{x_2}S\,dx=J(x_1)-J(x_2)+S(x_2)u(x_2)-S(x_1)u(x_1)=0.$$

Conservation of hydrogen is thus the statement that moving planes enclose a fixed content.

**Step 2. A layer of finite thickness.** Let the layer at $t=0$ have half-width $w_0>0$, content $M$ and the profile

$$S_0(a)=\frac{3M}{4w_0}\left(1-\frac{a^2}{w_0^2}\right),\qquad |a|\le w_0,$$

with dry silica outside. Its integral is $\frac{3M}{4w_0}\left(2w_0-\frac{2w_0}{3}\right)=M$. The label $a$ is the initial position of a plane.

The initial slope is linear in $a$, so by (4) the initial velocity is proportional to the distance from the centre. This suggests the trial motion

$$x(a,t)=a\,\frac{w(t)}{w_0},\qquad w(0)=w_0,\tag{5}$$

in which the layer is stretched uniformly to the half-width $w(t)$. The next two steps test whether this motion obeys (4) at all later times.

**Step 3. The stretched profile.** A fixed content between neighbouring planes means $S\,dx=S_0\,da$. With $da/dx=w_0/w$ and $a/w_0=x/w$,

$$S(x,t)=\frac{w_0}{w}\,S_0(a)=\frac{3M}{4w}\left(1-\frac{x^2}{w^2}\right).\tag{6}$$

Uniform stretching keeps the profile a parabola.

**Step 4. The two velocities.** Fick's law (4) applied to (6) gives

$$u=-b\,\frac{\partial S}{\partial x}=\frac{3Mb}{2w^3}\,x.$$

The motion (5) itself has the velocity

$$\frac{\partial x}{\partial t}=\frac{a}{w_0}\frac{dw}{dt}=\frac xw\frac{dw}{dt}.$$

Both are proportional to $x$. They agree on every plane at once if

$$w^2\frac{dw}{dt}=\frac{3Mb}{2}.\tag{7}$$

Since $w^2\,dw/dt=\frac13\,d(w^3)/dt$, integration from $w_0$ gives

$$w(t)^3=w_0^3+\frac{9Mbt}{2}.\tag{8}$$

Equations (6) and (8) satisfy (1) inside the layer. At $x=\pm w$ both $S$ and $J=Su$ vanish, so the zero field outside joins continuously, and the whole is a weak solution. By the uniqueness theorem for bounded, integrable, nonnegative initial profiles it is the solution for this layer.

**Step 5. The thin sheet.** Let $w_0\to0$ at fixed $M$ and fixed $t>0$. The initial profile contracts to a sheet, and (8) gives

$$w\to\left(\frac{9Mbt}{2}\right)^{1/3}=x_f.$$

In (6) the coefficient of $-x^2$ becomes

$$\frac{3M}{4x_f^3}=\frac{3M}{4}\cdot\frac{2}{9Mbt}=\frac{1}{6bt},$$

and the value at the centre becomes

$$\frac{3M}{4x_f}=\frac{x_f^2}{6bt}=\frac16\left(\frac{9M}{2}\right)^{2/3}(bt)^{-1/3}=A\,(bt)^{-1/3}.$$

These are the two coefficients of the stated profile.

**Consequence for a finite layer.** Define

$$t_0=\frac{2w_0^3}{9Mb}.$$

Then (8) reads $w^3=\frac92Mb(t+t_0)$. The parabolic layer behaves as a sheet that started earlier by $t_0$, and its half-width exceeds $x_f$ by the factor $(1+t_0/t)^{1/3}$.

**Check by the second moment.** Multiply (1) by $x^2$ and integrate twice by parts. The end terms vanish because $S^2$ and its slope are zero at the edge, so

$$\frac{d}{dt}\int x^2S\,dx=b\int S^2\,dx.$$

For (6) the left integral is $Mw^2/5$, and its rate is $\frac{2M}{5}w\,\frac{dw}{dt}$. The right side is $3M^2b/(5w)$. Equating them returns (7), with the same factor $\frac32$.

## (d) What each route assumes

**Both routes** use these premises:

- $D_{\text{eff}}=bS$ holds at every concentration down to zero. In the model of part (a) this requires local equilibrium and $2S/K\ll1$.
- $b$ is constant in space and time, which includes a constant temperature.
- Transport is along $x$ alone, and hydroxyl is neither supplied nor lost after $t=0$.
- The surrounding silica is dry, and the edge has not yet reached a surface.

**The scaling route** takes the initial state to be an ideal sheet. It relies on existence and uniqueness for a measure as initial value, from which both the similarity form and the symmetry of the profile follow. It presupposes neither a parabola nor an edge: these come out of the differential equation, continuity and $S\ge0$.

The dry surroundings enter in its first step. With a uniform background $S_b>0$ the rescaled field would have the background $\lambda S_b$. It would then belong to a different initial state, and $S_\lambda=S$ would no longer follow.

**The moving-plane route** takes a parabolic initial layer of finite width. It relies on uniqueness for bounded initial profiles and defines the sheet as the limit $w_0\to0$ of such layers. It presupposes no power of time: the cube-root law comes out of (7) and this limit. By itself it does not show that narrow layers of other shapes approach the same profile.

The first route thus gains the shape from the scaling, and the second gains the scaling from the shape.

## (e) Numbers for a model layer

The implanted dose is $M=$ 10¹⁵ cm$^{-2}$, and the sheet lies 1000 nm from either surface of a silica film. The coefficient at 950 °C is an assumed model parameter, $b=$ 10⁻³² cm$^5$/s. The results are therefore those of the model. The centre concentration is $S(0,t)=3M/(4x_f)$.

| $t$ (s) | $x_f$ (nm) | $S(0,t)$ (cm$^{-3}$) | $D_{\text{eff}}(0,t)$ (cm$^2$/s) |
|---|---|---|---|
| 60 | 139 | 5.39 × 10¹⁹ | 5.39 × 10⁻¹³ |
| 600 | 300 | 2.50 × 10¹⁹ | 2.50 × 10⁻¹³ |
| 3600 | 545 | 1.38 × 10¹⁹ | 1.38 × 10⁻¹³ |

The full width of the layer is $2x_f$. An eightfold time doubles it and halves the centre concentration, since $x_f\propto t^{1/3}$ and $S(0,t)\propto t^{-1/3}$.

The edge reaches the surfaces when $x_f$ equals the distance $h$ from the sheet to either surface, at

$$t_h=\frac{2h^3}{9Mb},$$

which is 2.22 × 10⁴ s here. All times in the table are shorter.

For an assumed initial parabolic layer of half-width $w_0=$ 50 nm the time offset is $t_0=$ 2.78 s. After 600 s its half-width is 300.5 nm, against 300.0 nm for the ideal sheet, an excess of 0.15 %.